\paragraph{The question.}
The statistical model gives a neutral atom of nuclear charge $Z$ the energy
\begin{equation}\label{three}
E=-c_{\mathrm{TF}}Z^{7/3}+\tfrac12 Z^2-c_{\mathrm S}Z^{5/3}.
\end{equation}
Take lead, $Z=82$. In which direction, and by how much, does $E$ move when (a) the nuclear charge changes by one unit, (b) all spins are made parallel, (c) exchange is removed, (d) the repulsion between the electrons is strengthened, or (e) the electron mass is replaced by the reduced mass?

\paragraph{Beside ``statistical model'': the premises.}
Atomic units are used, $\hbar=m=e=4\pi\epsilon_0=1$, and energies are in hartree. The electrons are nonrelativistic and surround a fixed point nucleus. Each orbital holds $g$ electrons, with $g=2$ for the unpolarised atom. The atom is neutral, with chemical potential zero. The energy is expanded semiclassically for large $Z$, and the part that oscillates with the filling of shells is left out. Exchange, in its local form, and the correction of order $\hbar^2$ are kept to first order. The neighbourhood of the nucleus is described by the levels of the bare Coulomb potential. All energies quoted below are those of this model.

\paragraph{Beside $Z^{7/3}$: a stationary functional.}
Let $V$ be the potential energy of an electron, $H=p^2/2+V$, and $f(\varepsilon)=\varepsilon\,\theta(-\varepsilon)$, with $\theta$ the unit step. The sum of the occupied levels, $\mathrm{Tr}\,f(H)$, counts the repulsion twice. Subtracting it once, as a field energy, gives
\begin{equation}\label{functional}
E[V]=\mathrm{Tr}\,f(H)-\frac{1}{8\pi}\int\Bigl|\nabla\Bigl(V+\frac Zr\Bigr)\Bigr|^2d^3r .
\end{equation}
In lowest order the trace is a phase-space integral equal to $-(g/30\pi^2)\int p_F^5\,d^3r$, where $p_F=\sqrt{-2V}$ is the local Fermi momentum. The functional is stationary when
\begin{equation}\label{poisson}
\nabla^2V=4\pi Z\,\delta(\mathbf r)-4\pi n,\qquad n=\frac{g\,p_F^3}{6\pi^2}.
\end{equation}
With $V=-Z\chi(x)/r$ and $r=bx$, this Poisson equation becomes the Thomas--Fermi equation
\begin{equation}\label{tf}
\chi''=\frac{\chi^{3/2}}{\sqrt x},\qquad b=\frac12\Bigl(\frac{3\pi}{2g}\Bigr)^{2/3}Z^{-1/3},
\end{equation}
with $\chi(0)=1$ and $\chi(\infty)=0$. Insertion in \eqref{functional} yields
\begin{equation}\label{etf}
E_{\mathrm{TF}}=-A\,\frac{Z^2}{b},\qquad A=\int_0^\infty\Bigl(\frac12\chi'^2+\frac25\frac{\chi^{5/2}}{\sqrt x}\Bigr)dx .
\end{equation}
Because $E[V]$ is stationary, a small addition to it shifts the energy, in first order, by the value of that addition at the Thomas--Fermi potential. The corrections can therefore be evaluated with the same $\chi$.

\paragraph{Beside $\frac12Z^2$: counting the deep levels.}
In the potential $-Z/r$, shell $k$ has $gk^2$ states of energy $-Z^2/2k^2$, so $K$ full shells have the energy $-gZ^2K/2$. Phase-space counting gives $g\nu^3/3$ states below the energy $-Z^2/2\nu^2$, and their total energy is $-gZ^2\nu/2$. Equal numbers of electrons require $\nu^3=K(K+\frac12)(K+1)$, so that $\nu-K\to\frac12$ for large $K$. The quantum energy minus the phase-space energy thus tends to the Scott term
\begin{equation}\label{scott}
E_{\mathrm{Sc}}=\tfrac14\,gZ^2 .
\end{equation}
Close to the nucleus the electron cloud adds a constant to $V$, which shifts both energies alike and drops out of their difference.

\paragraph{Beside $Z^{5/3}$: the Dirac part.}
In a uniform gas the density matrix of one spin state, at separation $s$, is $\rho(s)=p_F^2\,j_1(p_Fs)/(2\pi^2s)$, with $j_1$ the spherical Bessel function. Since $\int_0^\infty j_1(w)^2\,dw/w=\frac14$, the exchange energy per volume, $-(g/2)\int\rho^2\,d^3s/s$, equals $-gp_F^4/8\pi^3$. Integration over the atom, with $p_F^2=2Z\chi/r$, gives
\begin{equation}\label{dirac}
E_{\mathrm x}=-\frac{3}{4\pi}\int n\,p_F\,d^3r=-\frac{2g}{\pi^2}\,J\,bZ^2,\qquad J=\int_0^\infty\chi^2dx .
\end{equation}

\paragraph{Beside $Z^{5/3}$: the Schwinger part.}
Where the potential is smooth, the Wigner--Kirkwood expansion of the trace through order $\hbar^2$ reads, with $\varepsilon=p^2/2+V$,
\begin{equation}\label{wk}
\mathrm{Tr}\,f(H)=g\int\frac{d^3r\,d^3p}{(2\pi)^3}\Bigl[f(\varepsilon)-\frac{\nabla^2V}{12}f''(\varepsilon)-\frac{|\nabla V|^2}{24}f'''(\varepsilon)\Bigr].
\end{equation}
Apply it outside a small sphere of radius $r_0$ about the nucleus. Since $|\nabla V|^2f'''=\nabla V\cdot\nabla f''$, an integration by parts combines the two corrections into $-\frac1{24}\nabla^2V f''$ and a surface term. Now $f''=-\delta(\varepsilon)$, and $\int\delta(\varepsilon)\,d^3p/(2\pi)^3=p_F/2\pi^2$. The bulk correction is therefore
\begin{equation}\label{bulk}
E_{\mathrm{qu}}=\frac{g}{48\pi^2}\int_{r>r_0}p_F\,\nabla^2V\,d^3r .
\end{equation}

\paragraph{Beside the excluded sphere: what belongs to Scott.}
The surface term is proportional to $r^2p_F\,dV/dr$. It vanishes at infinity, where $\chi\to144/x^3$. On a sphere with $r_0\ll b$ that product is $Z\sqrt{2Z/r_0}$, which is fixed by the bare nucleus and is of order $Z^2$ at $r_0\sim1/Z$. By the premise on the nuclear region, this term and the interior of the sphere, including the delta function of \eqref{poisson}, are represented by \eqref{scott} and are not counted again.

\paragraph{Beside $\frac29$: why two different effects share one integral.}
Outside the sphere, \eqref{poisson} replaces $\nabla^2V$ by $-4\pi n$. The integrand of \eqref{bulk} then grows as $r^{-2}$ toward the nucleus, which is integrable, so $r_0$ can be sent to zero:
\begin{equation}\label{ratio}
E_{\mathrm{qu}}=-\frac{g}{12\pi}\int n\,p_F\,d^3r=\frac g9\,E_{\mathrm x}.
\end{equation}
The numerator of $\frac29$ is thus the number of spin states. The sum of the four contributions is
\begin{equation}\label{general}
E(Z,g)=-A\,\frac{Z^2}{b}+\frac g4Z^2-\Bigl(1+\frac g9\Bigr)\frac{2g}{\pi^2}\,J\,bZ^2 .
\end{equation}

\paragraph{Beside the coefficients: two pure numbers.}
Majorana's variables $t=(x^3\chi/144)^{1/6}$ and $u=-(16/3)^{1/3}\chi^{-4/3}\chi'$ reduce \eqref{tf} to
\begin{equation}\label{majorana}
\frac{du}{dt}=8\,\frac{tu^2-1}{1-t^2u},\qquad\frac{d\ln\chi}{dt}=-\frac{6tu}{1-t^2u}.
\end{equation}
Here $t$ runs from 0 at the nucleus to 1 at infinity, where $u=1$. The first equation fixes, term by term, the series $u=1+(9-\sqrt{73})(1-t)+\dots$, which we sum as its $[5/5]$ Pad\'e approximant. Integrating the second equation from $\chi=1$ and carrying out the integrals in \eqref{etf} and \eqref{dirac} gives $A=0.6806$ and $J=0.6154$. For $g=2$ the length is $b=b_0Z^{-1/3}$ with $b_0=0.8853$, and \eqref{general} takes the form \eqref{three} with
\begin{equation}\label{coefficients}
c_{\mathrm{TF}}=\frac{A}{b_0}=0.7687,\qquad c_{\mathrm x}=\frac{4Jb_0}{\pi^2}=0.2208,\qquad c_{\mathrm S}=\frac{11}{9}c_{\mathrm x}=0.2699.
\end{equation}
For lead the contributions are $E_{\mathrm{TF}}=-22456.8$, $E_{\mathrm{Sc}}=3362.0$, $E_{\mathrm x}=-341.8$ and $E_{\mathrm{qu}}=-76.0$, with the sum $E=-19512.5$ hartree. Each $\Delta E$ below is the changed energy minus this one, so a positive value means weaker binding.

\paragraph{Beside (a): one proton and one electron more, or fewer.}
\emph{Reasoning.} A larger $Z$ brings more electrons and, since $b\propto Z^{-1/3}$, draws them inward, so the energy should fall. A term proportional to $Z^\sigma$ changes in first order by the fraction $\sigma/Z$ per unit of charge. The three terms of \eqref{three} then contribute $-639.0$, $+82.0$ and $-8.5$ hartree. The Scott term opposes the other two without reversing the sign, and the slope is $-565.5$ hartree per unit of charge.

\emph{Calculation.} Equation \eqref{three} gives $\Delta E=-570.2$ hartree for bismuth, $Z=83$, and $\Delta E=+560.8$ hartree for thallium, $Z=81$. The step upward gains more binding than the step downward loses, because the curvature $d^2E/dZ^2=-9.46$ hartree is negative.

\paragraph{Beside (b): all spins parallel.}
\emph{Reasoning.} Constrain the electrons to one spin state, $g=1$, with no field term added to the energy. At a given density the kinetic energy varies as $g^{-2/3}$, so it rises. Balancing a kinetic energy proportional to $g^{-2/3}/b^2$ against Coulomb energies proportional to $1/b$ makes the atom swell by the factor $2^{2/3}$. The leading term then loses $37.0$ percent of its binding.

For exchange two effects compete. At frozen density $p_F$ would grow by $2^{1/3}$, and $|E_{\mathrm x}|$ with it. The swelling divides $p_F$ by $2^{2/3}$ and prevails, so the exchange energy of the polarised atom is smaller in magnitude, by the factor $2^{-1/3}$. By \eqref{ratio} the Schwinger part carries a further factor $\frac12$.

\emph{Calculation.} Equation \eqref{general} gives, in terms of the unpolarised contributions,
\begin{equation}\label{polarised}
E(Z,1)=2^{-2/3}E_{\mathrm{TF}}+\tfrac12E_{\mathrm{Sc}}+2^{-1/3}E_{\mathrm x}+2^{-4/3}E_{\mathrm{qu}} .
\end{equation}
For lead $\Delta E=+6745.2$ hartree, or $34.6$ percent of $|E|$. This is less than the change of the leading term, because the positive Scott term is halved. The factor $\frac{11}{9}$ that multiplies the Dirac exchange becomes $\frac{10}{9}$.

\paragraph{Beside (c): exchange removed.}
\emph{Reasoning.} Let each electron move in the electrostatic potential of the whole cloud, with no exchange energy. A negative term is lost, so the energy rises. There are $Z$ electrons with momenta of order $Z^{2/3}$, so by \eqref{dirac} the rise scales as $Z^{5/3}$, a fraction of order $Z^{-2/3}$ of the binding. The Schwinger part survives, because it came from the one-particle trace and the Poisson equation, and neither contains exchange.

\emph{Calculation.} The shift is $\Delta E=-E_{\mathrm x}=+341.8$ hartree, or $1.75$ percent of $|E|$. The coefficient of $-Z^{5/3}$ drops to $\frac29c_{\mathrm x}=0.0491$, which is $\frac2{11}$ of $c_{\mathrm S}$.

\paragraph{Beside (d): stronger repulsion.}
\emph{Reasoning.} Let two electrons repel as $\lambda/r$, with $\lambda>1$, and keep the nucleus fully screened, so that their number is $N=Z/\lambda$. Choose $\lambda=82/81$, for which $N=81$. Balancing the kinetic energy $N^{5/3}/b^2$ against the Coulomb energy $ZN/b$ gives $b\propto\lambda^{-2/3}$ and $E_{\mathrm{TF}}\propto\lambda^{-1/3}$. The energy should rise by about $\frac13(\lambda-1)|E_{\mathrm{TF}}|=92.4$ hartree. The Scott term comes from the bare levels and stays fixed. Exchange contains $\lambda$ directly, and the Schwinger part contains it through the source $\lambda n$ of the Poisson equation. Both therefore vary as $\lambda N^{4/3}/b\propto\lambda^{1/3}$ and should offset part of the rise.

\emph{Calculation.} Measuring lengths in units of $1/\lambda$ turns the Hamiltonian into $\lambda^2$ times that of a neutral atom with unit repulsion and nuclear charge $Z/\lambda$. Hence
\begin{equation}\label{coupling}
E_\lambda=\lambda^2E(Z/\lambda,2)=\lambda^{-1/3}E_{\mathrm{TF}}+E_{\mathrm{Sc}}+\lambda^{1/3}(E_{\mathrm x}+E_{\mathrm{qu}}),
\end{equation}
which confirms the three exponents and gives $\Delta E=+89.9$ hartree.

\paragraph{Beside (e): the reduced mass.}
\emph{Reasoning.} Replace each $p^2/2$ by $p^2/2\mu$, with $\mu=M/(M+m)$ and a given nuclear mass $M=208$ amu, and leave the rest of the Hamiltonian unchanged. The kinetic operator grows by the fraction $m/M$, so the energy rises. By the virial theorem for Coulomb forces the kinetic energy equals $|E|$. The binding should thus weaken by $2.64$ parts per million.

\emph{Calculation.} Measuring lengths in units of $1/\mu$ turns the Hamiltonian into $\mu$ times the original one. Every term of \eqref{three} is multiplied by $\mu$, and $\Delta E=-Em/(M+m)=+0.0515$ hartree, or $1.40$ eV.

\paragraph{Beside the answers: term by term.}
The shifts for lead, in hartree, divide as follows.

\begin{center}
\begin{tabular}{lrrrrr}
\hline
Change & $\Delta E_{\mathrm{TF}}$ & $\Delta E_{\mathrm{Sc}}$ & $\Delta E_{\mathrm x}$ & $\Delta E_{\mathrm{qu}}$ & $\Delta E$\\
\hline
(a) $Z\to83$ & $-644.2$ & $82.5$ & $-7.0$ & $-1.5$ & $-570.2$\\
(b) $g\to1$ & $8309.9$ & $-1681.0$ & $70.5$ & $45.8$ & $6745.2$\\
(c) no exchange & $0$ & $0$ & $341.8$ & $0$ & $341.8$\\
(d) $\lambda=82/81$ & $91.7$ & $0$ & $-1.4$ & $-0.3$ & $89.9$\\
(e) reduced mass & $0.0592$ & $-0.0089$ & $0.0009$ & $0.0002$ & $0.0515$\\
\hline
\end{tabular}
\end{center}

The ratio $g/9$ contains neither the nuclear charge, nor the strength of the repulsion, nor the mass. In (a), (d) and (e) the Schwinger part therefore responds by $\frac29$ of the response of the Dirac exchange, while in (b) the ratio itself changes, from $\frac29$ to $\frac19$.